Conductivity mismatch at a NiFe/Al₂O₃/n-Si contact, and its cure by an interface resistance

Student: NiFe carries a spin-polarised current. If I press it onto n-type silicon and drive a current across, why should the silicon have any say in the polarisation?

Lecturer: Because the two spin currents must cross the contact unbroken, and each side sets a price for that. We need conventions first. Current J per area flows along +x. J↑ and J↓ are its spin parts, and P = (J↑ − J↓)/J is the current polarisation. V↑ and V↓ are the electrochemical potentials of the two spins, divided by the charge −e, so that J_s = −(1/ρ_s) dV_s/dx. The spin accumulation is S = V↑ − V↓.

In the ferromagnet F, ρ↑ = 2(1 − β)ρ_F* and ρ↓ = 2(1 + β)ρ_F*. In the nonmagnet N, ρ↑ = ρ↓ = 2ρ_N. The interface has r↑ = 2(1 − γ)r_b* and r↓ = 2(1 + γ)r_b*, each a resistance times area. Both |β| and |γ| are below 1. Transport is linear, steady and one-dimensional, and the interface flips no spins.

PROBLEM 1. Spin flips carry a current density G·S per length from the up channel to the down channel. Find the equation for S, and the link between P and dS/dx in F and in N.

Solution.

Lecturer: Charge balance in each channel gives dJ↑/dx = −G S and dJ↓/dx = +G S. Subtracting the two Ohm's laws gives

dS/dx = −ρ↑J↑ + ρ↓J↓.

Differentiate once more:

d²S/dx² = (ρ↑ + ρ↓) G S = S/l², with 1/l² = (ρ↑ + ρ↓)G.

So S varies as exp(±x/l), with l = l_F or l_N. Now insert J↑ = (1 + P)J/2 and J↓ = (1 − P)J/2. In F,

dS/dx = ρ_F* J [−(1 − β)(1 + P) + (1 + β)(1 − P)] = 2ρ_F* J (β − P).

Hence P = β − (dS/dx)/(2ρ_F* J) in F. Setting β = 0 and replacing ρ_F* by ρ_N gives P = −(dS/dx)/(2ρ_N J) in N.

Student: So P differs from β wherever S has a slope?

Lecturer: Yes. A polarisation other than β in F, or other than zero in N, has to be driven by a gradient of S.

PROBLEM 2. F fills x < 0 and N fills x > 0, both much longer than their spin diffusion lengths. Find P at the contact, using r_F = ρ_F* l_F and r_N = ρ_N l_N.

Solution.

Student: Let me try. S must decay away from the contact, so S = S_F exp(x/l_F) on the left and S = S_N exp(−x/l_N) on the right. Problem 1 then gives, at x = 0,

S_F = 2r_F J (β − P) and S_N = 2r_N J P.

P is the same on both sides, because no spin flips at the interface.

Lecturer: Now the interface. Each spin drops V_s(0⁻) − V_s(0⁺) = r_s J_s. Subtract the two drops.

Student: S_F − S_N = r_b* J [(1 − γ)(1 + P) − (1 + γ)(1 − P)] = 2r_b* J (P − γ). Inserting S_F and S_N,

r_F(β − P) − r_N P = r_b*(P − γ),

P = (β r_F + γ r_b*)/(r_F + r_N + r_b*).

Lecturer: Without a barrier this is P = β r_F/(r_F + r_N). If r_N ≫ r_F, the polarisation collapses to about β r_F/r_N. That is the conductivity mismatch.

Student: Then a better magnet should fix it. Push β towards 1.

Lecturer: At fixed r_F and r_N, that raises P to at most r_F/(r_F + r_N). The small factor stays. A spin-selective barrier does more: for r_b* ≫ r_N and r_b* ≫ r_F, P tends to γ. With r_F ≪ r_N, the choice r_b* = r_N already gives γ/2.

Student: So I make the barrier as resistive as I can.

Lecturer: For injection at a single contact, that does bring P towards γ. For a device that must read the spin out again, let us calculate.

PROBLEM 3. Put N, of length t, between two identical F contacts with long F leads. Find the resistance-area products R_P and R_AP for parallel and antiparallel magnetisations, leaving out the ordinary ohmic resistance of the leads. Write τ = t/l_N.

Solution.

Lecturer: Put x = 0 at the middle of N. In the parallel state, mirroring the device and reversing the current reproduces the same problem, so P is even in x and S is odd. In N, S is then proportional to sinh(x/l_N), and at the left contact

S_N = 2r_N J P tanh(τ/2).

In the antiparallel state the mirror must also exchange the spins. P is then odd, S is even and proportional to cosh(x/l_N), and

S_N = 2r_N J P coth(τ/2).

Student: So I keep the algebra of Problem 2 and replace r_N?

Lecturer: Yes. At the left contact,

P_P = (β r_F + γ r_b*)/[r_F + r_b* + r_N tanh(τ/2)],
P_AP = (β r_F + γ r_b*)/[r_F + r_b* + r_N coth(τ/2)].

Student: Those are polarisations. A voltmeter reads volts.

Lecturer: Then take the conductivity-weighted potential W = [(1 + β)V↑ + (1 − β)V↓]/2 in F, and W = (V↑ + V↓)/2 in N. Its slope is −(1 − β²)ρ_F* J in F and −ρ_N J in N, whatever S does. Everything beyond these ohmic slopes is a jump of W at the contact:

W(0⁻) − W(0⁺) = (r↑J↑ + r↓J↓)/2 + βS_F/2
= r_b* J (1 − γP) + β r_F J (β − P).

Here 0⁻ and 0⁺ mean the F and N sides of the left contact. By the same symmetries the right contact contributes an equal drop. Adding the N layer, with ρ_N t = r_N τ,

R = r_N τ + 2(r_b* + β² r_F) − 2(β r_F + γ r_b*) P,

where P is P_P or P_AP. The difference ΔR = R_AP − R_P is 2(β r_F + γ r_b*)(P_P − P_AP). With coth(τ/2) − tanh(τ/2) = 2/sinh τ and coth(τ/2) + tanh(τ/2) = 2 coth τ, it becomes

ΔR = 2(β r_F + γ r_b*)² / { (r_F + r_b*) cosh τ + (r_N/2)[1 + (r_F + r_b*)²/r_N²] sinh τ }.

PROBLEM 4. Let r_F be negligible against r_b* and r_N τ, and let γ ≠ 0. For which r_b* is ΔR/R_P large when t ≪ l_N?

Solution.

Student: "Large" compared with what?

Lecturer: Compared with a ceiling set by γ. Put r_F = 0. Since cosh τ ≥ 1 and sinh τ ≥ τ,

ΔR ≤ 2γ² r_b* / [1 + r_N τ/(2r_b*) + r_b* τ/(2r_N)].

Also γP_P ≤ γ², so R_P ≥ 2(1 − γ²)r_b*. Dividing,

ΔR/R_P ≤ [γ²/(1 − γ²)] / [1 + r_N τ/(2r_b*) + r_b* τ/(2r_N)].

The ratio can approach γ²/(1 − γ²) only if both τ terms are small, which requires

r_N t/l_N ≪ r_b* ≪ r_N l_N/t.

Student: That shows the window is necessary. Is it sufficient?

Lecturer: Inside it, with τ ≪ 1, the denominator of ΔR reduces to r_b*, so ΔR → 2γ² r_b*. P_P tends to γ and r_N τ drops out beside r_b*, so R_P → 2(1 − γ²)r_b*. The ratio does reach γ²/(1 − γ²). At either edge, r_b* = r_N τ or r_b* = r_N/τ, the bound is already below two thirds of that.

Student: I accept the lower edge, since the silicon resistance swamps the contacts. But why does a strong barrier hurt? It gave me P = γ.

Lecturer: Look at P_AP. For τ ≪ 1, r_N coth(τ/2) is close to 2r_N l_N/t. Once r_b* far exceeds that, P_AP tends to γ as well. The two states then have the same polarisation at the left contact, and the contrast P_P − P_AP vanishes relative to γ. In the antiparallel state P runs from +γ to −γ across N, so the spin current is lost to spin flips inside the silicon.

PROBLEM 5. Apply the result to NiFe/Al₂O₃/n-Si, first as a single contact, then as the symmetric device NiFe/Al₂O₃/n-Si/Al₂O₃/NiFe with a channel of 50 nm. All material parameters are assumed values of a model:

NiFe: ρ_F* = 2.5 × 10⁻⁷ Ω m, l_F = 5 nm, β = 0.7.
n-Si: ρ_N = 10⁻⁴ Ω m, l_N = 1000 nm.
Al₂O₃ barrier: γ = 0.4, and r_b* = r₁ exp[(d − d₁)/λ] for oxide thickness d, with r₁ = 10⁻¹² Ω m² at d₁ = 1 nm and λ = 0.1 nm.

The silicon is treated as ohmic up to the oxide, so r_b* is the whole interface resistance.

Solution.

Student: First the spin resistances. r_F = 1.25 × 10⁻¹⁵ Ω m² and r_N = 1.00 × 10⁻¹⁰ Ω m². With bare contact, Problem 2 gives P = 8.75 × 10⁻⁶.

Lecturer: And with 1.45 nm of oxide?

Student: r_b* = 9.00 × 10⁻¹¹ Ω m², and P = 0.189. The barrier repairs the injection, although NiFe and silicon are unchanged.

Lecturer: Now the device. Here τ = 0.0500.

Student: The lower edge is r_N t/l_N = 5.00 × 10⁻¹² Ω m² and the upper edge is r_N l_N/t = 2.00 × 10⁻⁹ Ω m². r_F is less than a thousandth of the lower edge, so the premise r_F ≪ r_N τ holds.

Lecturer: Translate the edges into oxide thickness.

Student: Inverting the exponential, d = d₁ + λ ln(r_b*/r₁). The edges lie at 1.16 nm and 1.76 nm. Their separation is 2λ ln(l_N/t) = 0.599 nm.

Lecturer: Then test one thickness below the window, one inside and one above, with the full formulas of Problem 3, r_F included.

Student:

d = 0.9 nm: r_b* = 3.68 × 10⁻¹³ Ω m², ΔR/R_P = 0.00267
d = 1.45 nm: r_b* = 9.00 × 10⁻¹¹ Ω m², ΔR/R_P = 0.174
d = 2.3 nm: r_b* = 4.42 × 10⁻⁷ Ω m², ΔR/R_P = 0.00171

The ceiling γ²/(1 − γ²) is 0.190. The middle oxide comes within a fifth of it, while the other two give less than a fiftieth of the middle value.

Lecturer: And your plan to make the barrier as resistive as possible?

Student: It serves the single contact. At 2.3 nm the single-contact polarisation is 0.400, higher than at 1.45 nm, yet the device's ratio ΔR/R_P is lower by more than a factor of fifty. For a large ΔR/R_P in this model device, the oxide has to sit between the two edges.